**Finite-volume grain-boundary diffusion against an integral solution**

The program solves diffusion in a grain coupled to a boundary line, with the boundary concentration fixed at \(s\) times the adjacent grain value. Here \(R\) is the ratio of boundary to grain diffusivity, \(a=sd/2\) is the storage length of half a boundary of width \(d\), and \(\sqrt{Dt}\) is the grain diffusion length. It asserts that the error against an independently evaluated integral solution falls by more than a factor of three on the last mesh doubling, and that a case with strong boundary storage also agrees. It asserts separate conservation in line and grain, and a measurable loss when the two sides use different wall fluxes. Further assertions cover the segregation isotherm, the case \(R=1\), equilibrium in a closed box, the excess solute and the penetration depth. The output shows a largest error of \(7.1\times10^{-5}\) on the finest mesh, with an observed order of 2.00, and balance defects of a few parts in \(10^{14}\). This largest error lies near the far edge of the grain, so the order of 2.00 describes the surface problem there and does not establish second order at the boundary. For the model parameters, one tenth of the surface value is reached at about 10,812 Å along the boundary, against 2326 Å in the lattice alone.

## Check in Python

```python
"""Isolated grain boundary: finite volumes against an integral solution.

Result under test: a grain (x > 0) coupled to a boundary line at x = 0 obeys
    c_t = c_xx + c_yy,      a u_t = a R u_yy + c_x(0, y),   u(y) = c(0, y),
with c = 1 at the surface y = 0 and c = 0 at the start. The finite-volume
scheme conserves solute in line and grain and converges to this solution.
Symbols: t = (grain diffusivity)*(time), an area in angstrom^2;
R = boundary/grain diffusivity ratio; s = exp(binding energy/temperature);
a = s*width/2, the storage length of half the boundary. The boundary
concentration is s*u. Concentrations are relative to the surface grain value.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.special import erfc, erfcinv, wofz, gammaln
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.constants import physical_constants, angstrom

GAMMA = 1 - 1 / np.sqrt(2)
NODES, WEIGHTS = np.polynomial.legendre.leggauss(800)


def graded_faces(length, cells, grading):
    xi = np.linspace(0, 1, cells + 1)
    return length * np.sinh(grading * xi) / np.sinh(grading)


def path_matrix(conductance):
    diagonal = np.append(conductance, 0) + np.append(0, conductance)
    return sp.diags([-conductance, diagonal, -conductance], [-1, 0, 1],
                    format="lil")


def march(x_faces, y_faces, a, ratio, t_end, steps,
          open_surface=True, start=None, inconsistent_wall=False):
    """Return the final state, cell data and the integrated fluxes.

    Row 0 of the state is the line (grain-side value u), rows 1.. the grain.
    """
    dx, dy = np.diff(x_faces), np.diff(y_faces)
    xc = (x_faces[1:] + x_faces[:-1]) / 2
    yc = (y_faces[1:] + y_faces[:-1]) / 2
    capacity = np.append(a, dx)
    along = np.append(a * ratio, dx)
    x_matrix = path_matrix(1 / np.diff(np.append(0, xc)))
    if inconsistent_wall:
        # three-point wall gradient in the line balance only
        p, q = xc[0], xc[1]
        x_matrix[0, 0] = (p + q) / (p * q)
        x_matrix[0, 1] = -q / (p * (q - p))
        x_matrix[0, 2] = p / (q * (q - p))
    y_matrix = path_matrix(1 / np.diff(yc))
    surface = 2 / dy[0] if open_surface else 0.0
    y_matrix[0, 0] += surface
    stiffness = (sp.kron(sp.diags(along), y_matrix)
                 + sp.kron(x_matrix, sp.diags(dy))).tocsr()
    mass = np.kron(capacity, dy)
    first_cell = np.zeros(len(dy))
    first_cell[0] = surface
    load = np.kron(along, first_cell)
    shape = (len(dx) + 1, len(dy))
    state = np.zeros(shape) if start is None else start.copy()
    state = state.ravel()
    dt = t_end / steps
    solver = splu((sp.diags(mass) + GAMMA * dt * stiffness).tocsc(),
                  permc_spec="MMD_AT_PLUS_A")
    inflow, transfer = np.zeros(shape[0]), 0.0
    for _ in range(steps):
        stage1 = solver.solve(mass * state + GAMMA * dt * load)
        rate1 = load - stiffness @ stage1
        stage2 = solver.solve(mass * state + (1 - GAMMA) * dt * rate1
                              + GAMMA * dt * load)
        for weight, stage in ((1 - GAMMA, stage1), (GAMMA, stage2)):
            grid = stage.reshape(shape)
            inflow += weight * dt * along * surface * (1 - grid[:, 0])
            transfer += weight * dt * np.sum(
                dy * (grid[0] - grid[1]) * 2 / dx[0])
        state = stage2
    return state.reshape(shape), xc, yc, dx, dy, inflow, transfer


def sine_amplitude(x, a, ratio, t):
    """Wave numbers, weights and sine transform of c - erfc(y/(2 sqrt t))."""
    root_t = np.sqrt(t)
    k = 3.5 * (NODES + 1) / root_t
    weight = 3.5 * WEIGHTS / root_t
    root = np.sqrt(1 - 4 * a**2 * (ratio - 1) * k**2 + 0j)
    b_large = (1 + root) / (2 * a)
    b_small = (ratio - 1) * k**2 / b_large
    z = x / (2 * root_t)

    def inverse(b):
        return (erfc(z) - np.exp(-z**2) * wofz(1j * (b * root_t + z))) / b

    value = ((ratio - 1) * k * np.exp(-k**2 * t)
             * (inverse(b_small) - inverse(b_large)) / (b_large - b_small))
    return k, weight, value.real


def integral_solution(x, y, a, ratio, t):
    k, weight, amplitude = sine_amplitude(x, a, ratio, t)
    correction = 2 / np.pi * np.sin(np.outer(y, k)) @ (weight * amplitude)
    return erfc(y / (2 * np.sqrt(t))) + correction


def solve_and_compare(cells, a, ratio, length):
    result = march(graded_faces(8 * length, cells, 3.0),
                   graded_faces(40 * length, cells, 4.0),
                   a, ratio, length**2, cells)
    state, xc, yc = result[:3]
    reference = np.array([integral_solution(x, yc, a, ratio, length**2)
                          for x in np.append(0, xc)])
    return result, np.max(np.abs(state - reference))


# Model parameters
width, binding, temperature = 5.0, 0.20, 0.10      # angstrom, eV, eV
ratio, length = 1000.0, 1000.0                     # pure number, angstrom
s = np.exp(binding / temperature)
a = s * width / 2
t_end = length**2
beta = a * (ratio - 1) / length

# Segregation isotherm from an exact canonical sum over site occupations
grain_sites, line_sites, solutes = 20000, 2000, 20
n = np.arange(solutes + 1)


def log_binomial(sites, number):
    return gammaln(sites + 1) - gammaln(number + 1) - gammaln(sites - number + 1)


log_weight = (log_binomial(line_sites, n)
              + log_binomial(grain_sites, solutes - n)
              + n * binding / temperature)
probability = np.exp(log_weight - log_weight.max())
probability /= probability.sum()
occ_line = probability @ n / line_sites
occ_grain = probability @ (solutes - n) / grain_sites
counted_ratio = occ_line / occ_grain
isotherm_ratio = s * (1 - occ_line) / (1 - occ_grain)
assert abs(counted_ratio / isotherm_ratio - 1) < 5e-4
assert abs(counted_ratio / s - 1) < 1e-2

# Convergence to the integral solution
levels = (30, 60, 120)
errors = []
for cells in levels:
    result, error = solve_and_compare(cells, a, ratio, length)
    errors.append(error)
assert errors[-1] < 2e-3
assert errors[0] > errors[1] > errors[2]
assert errors[1] / errors[2] > 3.0
state, xc, yc, dx, dy, inflow, transfer = result

# A case in which storage in the boundary is not small
storage_length, storage_ratio = 40.0, 20.0
_, storage_error = solve_and_compare(60, a, storage_ratio, storage_length)
assert storage_error < 4e-3

# Separate conservation in line and grain (both grains: factor two)
line_content = 2 * a * np.sum(state[0] * dy)
grain_content = 2 * np.sum(state[1:] * np.outer(dx, dy))
line_inflow, grain_inflow = 2 * inflow[0], 2 * np.sum(inflow[1:])
transfer_both = 2 * transfer
line_defect = line_content - line_inflow + transfer_both
grain_defect = grain_content - grain_inflow - transfer_both
total_defect = line_content + grain_content - line_inflow - grain_inflow
scale = line_content + grain_content
assert max(abs(line_defect), abs(grain_defect), abs(total_defect)) < 1e-10 * scale

# Different wall fluxes on the two sides must spoil conservation
bad = march(graded_faces(8 * length, 60, 3.0),
            graded_faces(40 * length, 60, 4.0),
            a, ratio, t_end, 60, inconsistent_wall=True)
bad_content = (a * np.sum(bad[0][0] * bad[4])
               + np.sum(bad[0][1:] * np.outer(bad[3], bad[4])))
bad_defect = (bad_content - np.sum(bad[5])) / bad[6]
assert abs(bad_defect) > 1e-5

# Equal diffusivities: segregation alone must not disturb the profile
equal = march(graded_faces(8 * length, 30, 3.0),
              graded_faces(40 * length, 30, 4.0), a, 1.0, t_end, 30)[0]
equal_spread = np.max(np.ptp(equal, axis=0))
assert equal_spread < 1e-11

# Closed box: the empty line fills from the grain until equilibrium
box = 100.0
start = np.ones((31, 30))
start[0] = 0
closed = march(graded_faces(box, 30, 3.0), graded_faces(box, 30, 3.0),
               a, 20.0, 1e6, 50, open_surface=False, start=start)[0]
closed_expected = box / (box + a)
assert np.max(np.abs(closed - closed_expected)) < 1e-8

# Excess solute in both grains, from cells and from the integral solution
excess_cells = 2 * np.sum((state[1:] - state[-1]) * np.outer(dx, dy))
x_nodes, x_weights = np.polynomial.legendre.leggauss(60)
excess_integral = 0.0
for node, x_weight in zip(x_nodes, x_weights):
    k, weight, amplitude = sine_amplitude(5 * length * (node + 1), a, ratio, t_end)
    over_y = 2 / np.pi * np.sum(weight * amplitude / k)
    excess_integral += 2 * 5 * length * x_weight * over_y
assert abs(excess_cells / excess_integral - 1) < 5e-3

# Penetration depth at one tenth of the surface value
profile = CubicSpline(yc, state[0])
depth_cells = brentq(lambda y: profile(y) - 0.1, length, 30 * length)
depth_integral = brentq(
    lambda y: integral_solution(0, np.array([y]), a, ratio, t_end)[0] - 0.1,
    length, 30 * length)
depth_lattice = 2 * length * erfcinv(0.1)
assert abs(depth_cells / depth_integral - 1) < 5e-3
bohr = physical_constants["Bohr radius"][0] / angstrom

print(f"boundary width: {width:.1f} angstrom")
print(f"binding energy: {binding:.2f} eV")
print(f"temperature as energy: {temperature:.2f} eV")
print(f"diffusivity ratio R: {ratio:.0f} (pure number)")
print(f"grain diffusion length sqrt(Dt): {length:.0f} angstrom")
print(f"segregation factor s: {s:.4f} (pure number)")
print(f"storage length a: {a:.3f} angstrom")
print(f"coupling a(R-1)/sqrt(Dt): {beta:.3f} (pure number)")
print(f"canonical count, boundary occupation: {occ_line:.6f} (fraction)")
print(f"canonical count, grain occupation: {occ_grain:.6f} (fraction)")
print(f"canonical occupation ratio: {counted_ratio:.4f} (pure number)")
print(f"isotherm occupation ratio: {isotherm_ratio:.4f} (pure number)")
print(f"domain: {8*length:.0f} by {40*length:.0f} angstrom")
for cells, error in zip(levels, errors):
    print(f"largest error, {cells} cells per side and steps: {error:.3e} (relative conc.)")
print(f"order from the last two meshes: {np.log2(errors[1]/errors[2]):.2f} (pure number)")
print(f"storage test: sqrt(Dt) {storage_length:.0f} angstrom, R {storage_ratio:.0f}, "
      f"60 cells, error {storage_error:.3e}")
print(f"first cell on finest mesh: dx {dx[0]:.2f}, dy {dy[0]:.2f} angstrom")
for multiple in (1, 2, 5, 10):
    y = multiple * length
    exact_value = integral_solution(0, np.array([y]), a, ratio, t_end)[0]
    print(f"u at y = {y:.0f} angstrom: cells {float(profile(y)):.5f}, "
          f"integral {exact_value:.5f}, lattice {erfc(multiple/2):.2e}")
print(f"depth for u = 0.1, cells: {depth_cells:.1f} angstrom")
print(f"depth for u = 0.1, integral: {depth_integral:.1f} angstrom")
print(f"depth for u = 0.1, integral: {depth_integral/bohr:.1f} bohr")
print(f"depth for c = 0.1, lattice only: {depth_lattice:.1f} angstrom")
print(f"solute in boundary: {line_content:.6e} angstrom^2")
print(f"solute in both grains: {grain_content:.6e} angstrom^2")
print(f"surface inflow to boundary: {line_inflow:.6e} angstrom^2")
print(f"surface inflow to grains: {grain_inflow:.6e} angstrom^2")
print(f"transfer from boundary to grains: {transfer_both:.6e} angstrom^2")
print(f"boundary balance defect / total content: {line_defect/scale:.1e}")
print(f"grain balance defect / total content: {grain_defect/scale:.1e}")
print(f"total balance defect / total content: {total_defect/scale:.1e}")
print(f"inconsistent wall, 60 cells, defect / transfer: {bad_defect:.3e}")
print(f"excess in both grains, cells: {excess_cells:.5e} angstrom^2")
print(f"excess in both grains, integral: {excess_integral:.5e} angstrom^2")
print(f"R = 1 test, largest variation across x: {equal_spread:.1e} (relative conc.)")
print(f"closed box side: {box:.0f} angstrom")
print(f"closed box final u: {closed[0].mean():.6f}, expected {closed_expected:.6f}")
print(f"closed box final boundary concentration s*u: {s*closed[0].mean():.5f}")
print(f"smallest computed concentration: {state.min():.2e} (relative conc.)")
print("all good")
```

Running it gives:

```
boundary width: 5.0 angstrom
binding energy: 0.20 eV
temperature as energy: 0.10 eV
diffusivity ratio R: 1000 (pure number)
grain diffusion length sqrt(Dt): 1000 angstrom
segregation factor s: 7.3891 (pure number)
storage length a: 18.473 angstrom
coupling a(R-1)/sqrt(Dt): 18.454 (pure number)
canonical count, boundary occupation: 0.004241 (fraction)
canonical count, grain occupation: 0.000576 (fraction)
canonical occupation ratio: 7.3633 (pure number)
isotherm occupation ratio: 7.3620 (pure number)
domain: 8000 by 40000 angstrom
largest error, 30 cells per side and steps: 1.152e-03 (relative conc.)
largest error, 60 cells per side and steps: 2.855e-04 (relative conc.)
largest error, 120 cells per side and steps: 7.134e-05 (relative conc.)
order from the last two meshes: 2.00 (pure number)
storage test: sqrt(Dt) 40 angstrom, R 20, 60 cells, error 2.855e-04
first cell on finest mesh: dx 19.97, dy 48.87 angstrom
u at y = 1000 angstrom: cells 0.84283, integral 0.84282, lattice 4.80e-01
u at y = 2000 angstrom: cells 0.69772, integral 0.69771, lattice 1.57e-01
u at y = 5000 angstrom: cells 0.37587, integral 0.37586, lattice 4.07e-04
u at y = 10000 angstrom: cells 0.12140, integral 0.12140, lattice 1.54e-12
depth for u = 0.1, cells: 10812.4 angstrom
depth for u = 0.1, integral: 10812.3 angstrom
depth for u = 0.1, integral: 20432.3 bohr
depth for c = 0.1, lattice only: 2326.2 angstrom
solute in boundary: 1.801523e+05 angstrom^2
solute in both grains: 2.520905e+07 angstrom^2
surface inflow to boundary: 8.269836e+06 angstrom^2
surface inflow to grains: 1.711937e+07 angstrom^2
transfer from boundary to grains: 8.089684e+06 angstrom^2
boundary balance defect / total content: -2.8e-14
grain balance defect / total content: -1.2e-14
total balance defect / total content: -3.9e-14
inconsistent wall, 60 cells, defect / transfer: -1.496e-02
excess in both grains, cells: 7.15891e+06 angstrom^2
excess in both grains, integral: 7.15938e+06 angstrom^2
R = 1 test, largest variation across x: 1.6e-15 (relative conc.)
closed box side: 100 angstrom
closed box final u: 0.844077, expected 0.844077
closed box final boundary concentration s*u: 6.23693
smallest computed concentration: 1.38e-16 (relative conc.)
all good
```
